Comment on tie-line stability and metal dissolution from MO₂ into silicon

**The argument under review**

The manuscript considers a film of a metal dioxide MO₂ on silicon at 1300 K and asks whether the metal can enter the silicon. Its argument has three parts.

(i) The reaction that would form a silicide and silica has a positive standard Gibbs energy, so MO₂ and silicon are joined by a stable tie line in the M–Si–O phase diagram.

(ii) Dissolving the metal in silicon, with silica as the other product, costs 150 kJ/mol. This is positive and about fourteen times RT, so the reaction does not proceed and the silicon stays free of metal.

(iii) The numbers represent a hafnia gate stack.

Part (i) is correct under conditions given below. Part (ii) does not follow, because it treats a dissolved species as if it were a pure phase. Part (iii) conflicts with part (i) once the solubility of the silicide is considered.

**Two reactions, two kinds of criterion**

The reaction behind part (i) is

MO₂ + 3Si → MSi₂ + SiO₂, standard Gibbs energy S.

I assume for now that there is no ternary compound and that MSi₂ is the silicide richest in silicon. All four phases are pure. If the reaction advances by s moles, the Gibbs energy changes by

ΔG = sS.

This is linear in s, so the sign of S decides the matter. For S > 0 every advance raises G and no silicide forms, as long as the silica remains a pure phase and its oxygen does not dissolve in the silicon. For S < 0 the reaction runs until a reactant is used up.

The reaction behind part (ii) is

MO₂ + Si → SiO₂ + [M], standard Gibbs energy D,

where [M] is metal dissolved in silicon. Its chemical potential at small mole fraction x is

μ_M = μ°_M + RT ln x.

The constant μ°_M belongs to a hypothetical state: the dilute law extrapolated to x = 1. The quoted 150 kJ/mol must refer to this state. It is neither the cost of making pure metal nor an enthalpy. If only an enthalpy H is known, then D = H − Tσ, where σ is the entropy of reaction for the same reference state, and a factor exp(σ/R) enters the solubility.

The sign of D therefore carries no verdict. At 1300 K, RT = 10.809 kJ/mol, and each factor of ten in x changes μ_M by RT ln 10 = 24.9 kJ/mol. Had the reference state been x = 10⁻⁶, six factors of ten lower, the same reaction would have had a standard Gibbs energy of about

150 − 6 × 24.9 ≈ 1 kJ/mol.

Nothing physical has changed, yet the apparent obstacle has almost gone.

**How much metal dissolves**

Take one mole of silicon in contact with ample MO₂ and with pure silica, and let n moles of metal dissolve. Each metal atom that enters sends one silicon atom into silica, so the solution holds n moles of M and 1 − n moles of Si, and x = n. Dissolved oxygen is left out here and treated below. The Gibbs energy changes by

ΔG = nD + RT[n ln n + (1 − n) ln(1 − n)].

The bracket is the ideal entropy of mixing. For small n, ln(1 − n) ≈ −n, so the second term in the bracket is −n to first order, and

ΔG ≈ nD + RT n(ln n − 1).

Differentiating, the n ln n term gives ln n + 1, and the +1 cancels the −1:

dΔG/dn = D + RT ln n.

As n → 0 this slope tends to −∞, whatever the finite value of D. The first metal atoms always lower G in this model, because they can occupy so many sites. The second derivative, RT/n, is positive, so the zero of the slope is a minimum. It lies at

n = K, K = exp(−D/RT).

With D = 150 kJ/mol,

D/RT = 150/10.809 = 13.878, K = exp(−13.878) = 0.940 × 10⁻⁶.

The silicon contains 0.94 ppm of metal. Multiplied by the silicon atom density, 4.994 × 10²² cm⁻³, this is 4.7 × 10¹⁶ cm⁻³.

The depth of the minimum follows by inserting D = −RT ln K:

ΔG = −RT K ln K + RT K(ln K − 1) = −RT K.

This is −0.0102 J per mole of silicon, a small number because little metal dissolves. Per mole of metal dissolved it is −RT, or −10.8 kJ.

The mixing term can be checked by counting. For n metal atoms on 10⁹ sites, with each arrangement counted once and an energy D/RT per atom, the free energy is lowest at 939 atoms, in agreement with K. Its depth there is −0.01011 J per mole of silicon, against −0.01016 from the formula. The difference of 0.5 % comes from the finite number of atoms: Stirling's formula for ln n! contains a further term ½ ln(2πn), which was dropped above and which, divided by n = 939, is 0.5 %.

**What the stable tie line does guarantee**

Subtract the silicide reaction from the dissolution reaction. MO₂ and SiO₂ cancel, and what remains is

MSi₂ → [M] + 2Si, standard Gibbs energy D − S.

Silicon in equilibrium with the silicide therefore contains

x_sat = exp[−(D − S)/RT].

Dividing K by x_sat gives

K/x_sat = exp(−S/RT).

Hence S > 0 is the same statement as K < x_sat. The stable tie line guarantees that silica-saturated silicon holds less metal than is needed to precipitate the silicide. It sets a ceiling, not a zero. In the phase diagram, the silicon end of the tie line lies slightly inside the triangle, not at the pure-silicon corner.

For a numerical case I choose S = 20 kJ/mol. Then D − S = 130 kJ/mol and x_sat = 5.98 ppm, or 3.0 × 10¹⁷ cm⁻³. The ratio 0.940/5.98 = 0.157 equals exp(−20/10.809).

The opposite sign is instructive. Keep D = 150 kJ/mol and set S = −10 kJ/mol. I minimized the total Gibbs energy of all the phases under atom balance for oxide amounting to 50 ppm of the silicon atoms, with a further 20 ppm of oxygen. The oxide disappeared, 49.63 ppm of silicide formed, and 0.373 ppm of metal remained in solution. At this fixed D the unstable interface leaves less metal dissolved than the stable one. The silicide is now more stable, and so less soluble. Interface stability and metal content are different questions.

**The metal content varies with the silica activity**

The value K assumes that silica is present. In general let a be the activity of SiO₂, equal to 1 when pure silica is present. Equilibrium of the dissolution reaction requires

D + RT ln x + RT ln a = 0,

where the activity of silicon is set to 1, an error of a few parts per million. Therefore

x = K/a.

Less silica activity means more metal. The increase stops when x reaches x_sat and silicide appears, which happens at

a = K/x_sat = exp(−S/RT) = 0.157.

With MO₂ and silicon present and no ternary compound, the metal content thus lies between 0.94 and 5.98 ppm in the example. Loss of oxygen from the stack drives it towards the upper end. Minimizing the Gibbs energy for the same 50 ppm of oxide, but with 30 ppm of oxygen atoms removed, gave silicide together with remaining oxide, and 5.98 ppm of dissolved metal. A stable tie line therefore does not protect against silicide formation when oxygen is being extracted: the overall composition has then left the tie line.

**Is silica formed at all?**

The manuscript takes silica as a necessary product. Silicon also dissolves oxygen, and this can change the answer. The exchange is

SiO₂ → Si + 2[O].

Two oxygen atoms appear for each formula unit, so the silica activity is

a = (x_O/x_O,sat)²,

where x_O is the mole fraction of dissolved oxygen and x_O,sat its value at silica saturation. I take x_O,sat = 2.00 ppm, from a rough solubility of 10¹⁷ cm⁻³.

Suppose the silicon is initially free of oxygen and no silica forms. The oxide then dissolves as MO₂ → [M] + 2[O], so x_O = 2x. Inserting this in xa = K gives

4x³/x_O,sat² = K,

x = (K x_O,sat²/4)^(1/3).

For consistency a must be below 1, that is 2x < x_O,sat. Cubing both sides gives 8x³ < x_O,sat³. Since 8x³ = 2K x_O,sat², the condition becomes

2K < x_O,sat.

Here 2K = 1.88 ppm, just below 2.00 ppm. At equilibrium no silica remains; the metal content is 0.980 ppm and the oxygen content 1.961 ppm. During an anneal, silica can still form at the interface if oxygen diffuses away sufficiently more slowly than the metal. With diffusivities Dif_M and Dif_O, two oxygen atoms leaving per metal atom require x_O = 2x √(Dif_M/Dif_O) at the surface, so silica appears when Dif_O/Dif_M < (2K/x_O,sat)², which is 0.88 here. Minimization of the Gibbs energy also gives 0.980 ppm of metal. The margin is much smaller than the uncertainty of the oxygen solubility, so the example does not settle whether oxygen-free silicon would form silica. At the chosen x_O,sat the two results are close, 0.98 ppm without silica and 0.94 ppm with it, because the example lies near the threshold. With twice the oxygen solubility no silica would form, and x would be larger by a factor 2^(2/3), or 1.56 ppm.

If 2K exceeds x_O,sat, silica forms and x returns to K. If K is much smaller than x_O,sat, the formula gives x well above K. It holds only while the result stays below x_sat; beyond that, silicide forms. In silicon that already contains more oxygen than it can hold at equilibrium, or that carries a silica interlayer, a = 1 is the appropriate choice.

**A ternary silicate**

Hafnium and zirconium form silicates MSiO₄, so the assumption of no ternary compound fails for them. Let

MO₂ + SiO₂ → MSiO₄, standard Gibbs energy −B.

When the silicate coexists with MO₂, the silica activity is fixed by −B − RT ln a = 0, so

a = exp(−B/RT), x = K exp(B/RT).

With a rough B = 15 kJ/mol the metal content rises by a factor of 4.01, to 3.76 ppm. This requires that some MO₂ remains. If silica is in excess and consumes all the MO₂, the silicate coexists with silica instead, and the content falls to K exp(−B/RT), or 0.23 ppm. The test of the tie line changes as well. Adding the silicate reaction to the silicide reaction gives

2MO₂ + 3Si → MSi₂ + MSiO₄, standard Gibbs energy S − B,

and stability now needs S > B. The example passes with 5 kJ/mol to spare. Part (i) of the manuscript should therefore state which silicates were included.

**What an anneal would show**

An equilibrium content is not yet an amount transferred. Let the interface hold the silicon surface at a constant concentration C, and let the metal diffuse into initially clean, deep silicon with diffusivity Dif. The concentration at depth z is

c = C erfc[z/(2√(Dif t))].

The slope of erfc(u) at u = 0 is −2/√π, so the flux into the silicon is

−Dif (∂c/∂z) at z = 0 = Dif C (2/√π)/(2√(Dif t)) = C √(Dif/(πt)).

Integrating over time, with ∫t^(−1/2) dt = 2t^(1/2), gives the dose per unit area:

Q = 2C √(Dif t/π).

Take a rough Dif = 10⁻⁹ cm²/s and t = 10 s. Then √(Dif t) = 10⁻⁴ cm, or 1 µm, and

Q = 2 × 4.69 × 10¹⁶ × 10⁻⁴/√π = 5.3 × 10¹² cm⁻².

A 3 nm film with roughly the density of hafnia, 9.7 g/cm³, contains 8.33 × 10¹⁵ metal atoms per cm². The anneal removes 0.064 % of them. If all the oxygen released went into silica, the layer would be equivalent to 0.0024 nm, far less than one atomic layer. An unchanged film thickness is therefore no evidence against dissolution at the ppm level.

The long-time limit is very different. A wafer 0.775 mm thick, filled uniformly to 4.69 × 10¹⁶ cm⁻³, holds

4.69 × 10¹⁶ × 0.0775 = 3.64 × 10¹⁵ cm⁻².

That is 44 % of the metal in the film, for the model without a silicate. With B = 15 kJ/mol the MO₂ of this film is used up at equilibrium, and the dissolved share becomes about 65 % for an initially oxygen-free wafer and about 11 % for one carrying 20 ppm of oxygen. The oxygen released would make 1.65 nm of silica if none of it dissolved, but at the chosen x_O,sat an initially oxygen-free wafer could dissolve all of it. One part per million is little for the wafer but much for a film some 260,000 times thinner. In this model a short anneal removes so little of the film because diffusion is slow on that time scale, not because the equilibrium solubility is negligible.

**Charge of the dissolved metal**

The value of D above refers to undoped silicon. If the metal is a fully ionized single donor, each atom also adds an electron at the Fermi level. Acceptors lower that level and so favour dissolution. For non-degenerate carriers the solubility is multiplied by y = p/nᵢ, where p is the hole density and nᵢ the intrinsic carrier density. With a net acceptor density N, neutrality and pn = nᵢ² give

y − 1/y = N/nᵢ,

y = N/(2nᵢ) + √[1 + (N/(2nᵢ))²].

I take a rough nᵢ = 10¹⁹ cm⁻³ at 1300 K. For N = 10²⁰ cm⁻³, y = 5 + √26 = 10.1, roughly a tenfold increase. At this density the holes begin to be degenerate, so the figure is approximate. In undoped silicon the donors themselves act as N = −4.69 × 10¹⁶ cm⁻³, and y = 0.998, a negligible change. Nearly the same factor multiplies K and x_sat as long as the metal's own donors change the Fermi level little, so K/x_sat is then almost unchanged. The stability criterion S > 0 is not affected by the charge of the dissolved metal, because the silicide reaction contains no dissolved metal.

**Can these numbers describe hafnia?**

Part (iii) fails on consistency. A stable tie line needs S > 0. Since x_sat = exp[−(D − S)/RT],

D = S − RT ln x_sat > −RT ln x_sat.

A sparingly soluble silicide thus forces D to be large. For titanium in silicon near this temperature, a solubility of order 10¹³ cm⁻³ is a rough guide, and I assume the same order for hafnium. Then

D > 10.809 × ln(4.994 × 10²²/10¹³) ≈ 241 kJ/mol.

The manuscript's 150 kJ/mol is at least about 90 kJ/mol too low for such a metal. Together with a stable tie line, it requires a silicide that dissolves to more than 0.94 ppm, which is far from this estimate. It should be presented as a model value.

If this assumed solubility holds for the real gate stack, the change of D outweighs the other corrections estimated here. The ceiling falls from parts per million to about 10¹³ cm⁻³, more than three orders of magnitude below the model's 4.7 × 10¹⁶ cm⁻³. With the same diffusivity and a 10 s anneal, the dose of dissolved metal is at most about 1.1 × 10⁹ cm⁻², provided silicide precipitates as soon as x reaches x_sat. If it fails to nucleate, initially oxygen-free silicon becomes supersaturated: with S = 20 kJ/mol and equal diffusivities of metal and oxygen, the surface content is about 160 times x_sat and the dose about 1.8 × 10¹¹ cm⁻². Heavy acceptor doping could raise these limits about tenfold if hafnium behaved as the single donor assumed above. While MO₂ remains, silicate formation moves the content closer to the ceiling without raising it. Oxide nonstoichiometry, interface energies and slow interface reactions are not included, and I give no estimate for them. The limit also leaves out metal bound in silicide. With S = 20 kJ/mol, the formula for initially oxygen-free silicon would give about 0.03 ppm, far above the x_sat of 0.0002 ppm, so at equilibrium silicide forms there although S > 0: the silicon itself extracts the oxygen. The conclusion for hafnia is a low upper limit on dissolved metal that rests on an assumed solubility and on silicide precipitating at saturation, not an absence of metal.

**Recommended changes**

The stability statement in part (i) can stand for the listed pure phases, with the silicate added where it exists, provided that the silicon does not draw oxygen from the oxide. Part (ii) should be replaced by x = K/a, which holds for undoped silicon while MO₂ is present, with the reference state of D and the silica activity both stated. Part (iii) needs a value of D compatible with the solubility of the silicide, and any claim about contamination should give a dose for a stated anneal. The main values used in this comment are listed in the numerical output.

Computed values

```
temperature: 1300 K; RT: 10.809 kJ/mol
chosen D: 150 kJ/mol; chosen S: 20 kJ/mol
D/RT: 13.878
K, metal at silica saturation: 0.940 ppm
same from Gibbs minimization: 0.940 ppm
silicon atom density: 4.994e+22 cm^-3
metal density at silica saturation: 4.69e+16 cm^-3
best count on 1e9 sites: 939 metal atoms
Gibbs energy change at minimum: -0.01016 J per mol Si
same from lattice count: -0.01011 J per mol Si
silicide dissolution energy D-S: 130 kJ/mol
silicide-saturated metal content: 5.98 ppm
same after oxygen loss, minimization: 5.98 ppm
silicide-saturated metal density: 2.99e+17 cm^-3
silica activity where silicide appears: 0.157
unstable test S=-10 kJ/mol, metal: 0.373 ppm
unstable test, silicide formed: 49.63 ppm
rough oxygen solubility: 1.0e+17 cm^-3
rough oxygen solubility as fraction: 2.00 ppm
oxygen-free start, final metal: 0.980 ppm
same from minimization: 0.980 ppm
oxygen-free start, final oxygen: 1.961 ppm
rough silicate energy release B: 15 kJ/mol
metal content with silicate: 3.76 ppm
silicate enhancement factor: 4.01
rough diffusivity: 1.0e-09 cm2/s; time: 10 s
diffusion length sqrt(Dif t): 1.00 um
metal dose after anneal: 5.30e+12 cm^-2
same from finite differences: 5.30e+12 cm^-2
film thickness: 3.0 nm; wafer: 0.775 mm
rough oxide density: 9.7 g/cm3
rough silica density: 2.2 g/cm3
metal atoms in film: 8.33e+15 cm^-2
film fraction dissolved in anneal: 0.064 %
silica equivalent, anneal: 0.00240 nm
metal dose at wafer equilibrium: 3.64e+15 cm^-2
film fraction at equilibrium: 43.7 %
silica equivalent, equilibrium: 1.65 nm
rough intrinsic carrier density: 1.0e+19 cm^-3
donor factor, undoped silicon: 0.9977
chosen acceptor density: 1.0e+20 cm^-3
donor factor, p-type silicon: 10.10
energy change per factor of ten: 24.9 kJ/mol
rough Ti-like silicide solubility: 1.0e+13 cm^-3
least D for stable tie line there: 241 kJ/mol
largest dose there after anneal: 1.1e+09 cm^-2
```
